# Polar Ge/GaAs(001) interfaces: how the mixed plane shifts the band lineup

Germanium and gallium arsenide have nearly the same lattice constant, and their atoms sit on the same diamond-type sites. Along [001] Ge is a stack of identical planes, while GaAs alternates Ga and As planes. This problem asks how the relative position of the two band structures depends on which element, Ga or As, shares a plane with Ge at the junction.

**Setting and conventions.** Gaussian units are used, with $e>0$. Ge fills $z<0$ and GaAs fills $z>0$. Both have the lattice constant $a$, and all atoms are held at ideal sites. A cube of side $a$ contains eight atoms in four planes, so the plane spacing is $d=a/4$ and each plane has $\sigma=2/a^2$ atoms per area.

The reference system is a crystal of Ge throughout. The nuclear charges of Ga, Ge and As are 31, 32 and 33, so GaAs is made from the reference by adding a charge $-e$ at each Ga site and $+e$ at each As site. These additions are the perturbation; "bare" quantities come from them alone, before the electrons respond.

The electron potential energy is $U=-e\phi$, averaged over the interface plane. Since the electric field is $E=-d\phi/dz$, we have $dU/dz=eE$. A further average over $2d$, the period of GaAs along $z$, removes the atomic-scale oscillation. The **lineup** is this averaged $U$ deep in GaAs minus its value deep in Ge.

## (a) Which mixed planes are neutral?

*Let the plane at $z=0$ contain a fraction $x$ of Ga and $1-x$ of Ge, followed by full planes As, Ga, As, … With no field in Ge, find the mean bare field in GaAs. For which $x$ does it vanish? Repeat for a plane with a fraction $y$ of As, followed by Ga, As, …*

**Solution.** In units of $e$ per atom, the added plane charges are $-x,+1,-1,+1,\dots$ Let $C_n$ be their sum up to and including plane $n$:

$$C_0=-x,\quad C_1=1-x,\quad C_2=-x,\quad C_3=1-x,\ \dots$$

Gauss's law, with zero field on the Ge side, gives the field between planes $n$ and $n+1$ as $E_n=4\pi e\sigma C_n$. Two successive intervals make one period, so the mean field is

$$\bar E=4\pi e\sigma\,\frac{(-x)+(1-x)}{2}=4\pi e\sigma\left(\tfrac12-x\right).$$

It vanishes at $x=\tfrac12$. For the As-mixed plane all charges change sign, so $\bar E=4\pi e\sigma(y-\tfrac12)$, which vanishes at $y=\tfrac12$.

A lineup needs flat averaged potentials on both sides. An abrupt junction, $x=1$, does not have them: its averaged potential keeps changing with distance into GaAs. From here on the single mixed plane is half Ge.

## (b) What are the two bare lineups?

*Find the averaged bare $U$ in GaAs for each neutral interface, taking $U=0$ in Ge.*

**Solution.** Across one interval $U$ changes by

$$eE_nd=4\pi e^2\sigma d\,C_n=W C_n,\qquad W=4\pi e^2\,\frac{2}{a^2}\,\frac a4=\frac{2\pi e^2}{a}.$$

For the Ga-mixed plane $C_n=-\tfrac12,+\tfrac12,-\tfrac12,\dots$ The energy falls linearly from $0$ to $-W/2$, rises back to $0$, and repeats. The mean of a triangular wave is halfway between its extremes:

$$U_{\rm Ga}^{\rm bare}=-\frac W4=-\frac{\pi e^2}{2a}.$$

For the As-mixed plane every charge is reversed, so

$$U_{\rm As}^{\rm bare}=+\frac{\pi e^2}{2a},\qquad U_{\rm As}^{\rm bare}-U_{\rm Ga}^{\rm bare}=\frac{\pi e^2}{a}.$$

With $e^2=1.440$ eV nm and $a=0.565$ nm, the bare lineups are $\mp4.00$ eV and their difference is $\pi(1.440)/0.565=8.01$ eV. The electronic response must reduce this greatly.

## (c) Which charge distinguishes the interfaces?

*Place the two interfaces so that their Ga and As planes coincide deep in GaAs. Subtract the added charges and recover the bare difference.*

**Solution.** Let Ga occupy even planes and As odd planes. The Ga-mixed plane is then $n=0$, and the As-mixed plane is $n=1$:

$$\begin{array}{c|rrrrr}
n&0&1&2&3&\cdots\\ \hline
\text{Ga-mixed}&-\frac12&+1&-1&+1&\cdots\\
\text{As-mixed}&0&+\frac12&-1&+1&\cdots\\
\text{difference}&-\frac12&+\frac12&0&0&\cdots
\end{array}$$

Moving the As-mixed junction by one plane requires a shift by $d$ and a quarter turn about $z$, which is a symmetry operation of the Ge reference. It leaves the lineup unchanged.

The interfaces therefore differ by half a proton charge per plane atom, moved from plane 0 to plane 1. Between these planes the difference field is $-4\pi e\sigma/2$, so the Ga-mixed lineup minus the As-mixed one is

$$-4\pi e^2\,\frac{\sigma}{2}\,d=-\frac W2=-\frac{\pi e^2}{a},$$

in agreement with part (b). The subtraction shows that the difference belongs to the interface, because the charges of bulk GaAs have cancelled.

It also fixes the meaning for the bands. The valence-band edge of each material, measured from its own averaged potential, is a bulk quantity and is the same in both junctions. The same holds for the conduction-band edge. Both band offsets therefore shift by the lineup difference.

## (d) How do the electrons screen the difference?

*Treat the added charges to first order. Let $\varepsilon$ be the macroscopic dielectric constant of the reference crystal for electronic response. Find the screened lineup difference, and justify using a macroscopic constant for charges only $a/4$ apart.*

**Solution.** To first order the responses to separate charges add. All sites in a plane are equivalent by translation, so the planar average depends on the number of substituted atoms in the plane and not on their arrangement. We may therefore consider one plane at $z_n$ with the same added charge on every site, amounting to $s$ per area.

Far from this plane the macroscopic field is uniform on each side. The displacement field jumps by $4\pi s$ at the plane, so the field jumps by $4\pi s/\varepsilon$. The constant $\varepsilon$ includes local fields, the lattice-periodic fields that accompany a uniform macroscopic field; their potential contributes nothing to the slope of the average.

The remaining question is whether the screened plane also carries a dipole, which would add a step of its own. Each site in the diamond structure has a symmetry operation that combines a quarter turn about $z$ with the reflection $z-z_n\to-(z-z_n)$. This operation maps the charged plane onto itself. The planar-averaged potential is therefore even about $z_n$, and its far form is

$$\phi_n(z)=-\frac{2\pi s}{\varepsilon}|z-z_n|+c\,s,$$

with one constant $c$ for both sides. Since all Ge planes are equivalent, $c$ is the same for every plane.

Now put $-s$ at $z=0$ and $+s$ at $z=d$, as found in part (c). The constants cancel:

$$\phi(z)=\frac{2\pi s}{\varepsilon}\bigl(|z|-|z-d|\bigr).$$

Far to the right the bracket is $z-(z-d)=d$. Far to the left it is $-z-(d-z)=-d$. The step in $\phi$ is thus $4\pi sd/\varepsilon$. With $s=e\sigma/2$ and $U=-e\phi$,

$$U_{\rm Ga}-U_{\rm As}=-\frac{4\pi e^2}{\varepsilon}\,\frac{\sigma}{2}\,d=-\frac{\pi e^2}{a\varepsilon},$$

or

$$\boxed{U_{\rm As}-U_{\rm Ga}=\frac{\pi e^2}{a\varepsilon}}\qquad\text{(first order)}.$$

Replacing $e^2$ by $e^2/(4\pi\varepsilon_0)$ gives the SI form $e^2/(4\varepsilon_0a\varepsilon)$.

The potential between the two planes is not described by $\varepsilon$. The far step is, because it needs only the far fields and the symmetry of the sites. Charges added at positions without that symmetry could carry screened dipoles. These still cancel for opposite charges at positions related by the shift and quarter turn of part (c), but not in general.

The sign means that the GaAs bands lie lower, relative to Ge, at the Ga-mixed interface. The valence-band offset $E_v({\rm Ge})-E_v({\rm GaAs})$ is larger there by the boxed amount.

## (e) What if two planes are mixed?

*Let plane 0 contain a fraction $x$ of Ga and plane 1 a fraction $y$ of As, the rest being Ge, followed by full Ga, As, … planes. Find the neutral combinations and their first-order lineups.*

**Solution.** The added charges are $-x,+y,-1,+1,\dots$, and the cumulative charges are

$$C_0=-x,\quad C_1=y-x,\quad C_2=y-x-1,\quad C_3=y-x,\ \dots$$

Beyond plane 1 their mean is $y-x-\tfrac12$. Neutrality requires $y=x+\tfrac12$, and since $y\le1$, $x$ runs from $0$ to $\tfrac12$. Then $C_1=\tfrac12$, $C_2=-\tfrac12$, and so on.

The bare energy is $-xW$ at plane 1 and $-xW+W/2$ at plane 2, after which it alternates between these values. Its mean is $W(\tfrac14-x)$.

Screening divides this by $\varepsilon$. To see this, build the interface from the As-mixed one ($x=0$) by moving a charge $xe$ per atom from plane 0 to plane 1, which by part (d) changes the lineup by $-xW/\varepsilon$. The two single-plane interfaces have opposite added charges, hence opposite first-order lineups. Their difference is $W/(2\varepsilon)$, so the As-mixed one is $+W/(4\varepsilon)$. Adding the two contributions,

$$U(x)=\frac{2\pi e^2}{a\varepsilon}\left(\frac14-x\right).$$

At $x=0$ and $x=\tfrac12$ this returns the As-mixed and Ga-mixed interfaces. At $x=\tfrac14$, $y=\tfrac34$ the first-order lineup is zero. Neutrality alone thus does not fix the lineup; the distribution of atoms over the planes matters too.

## (f) Which corrections survive beyond first order?

*Multiply all added charges by $\lambda$, so that $\lambda=1$ is the full difference between Ge and GaAs. Assume that the lineup has a power series in $\lambda$. Which powers enter the difference of the two single-plane lineups, and which enter their average?*

**Solution.** Use the same arrangement of substituted sites in both mixed planes. Reversing every added charge turns one interface into the other, so $U_{\rm Ga}=L(\lambda)$ and $U_{\rm As}=L(-\lambda)$. With $L=l_1\lambda+l_2\lambda^2+l_3\lambda^3+\dots$,

$$U_{\rm As}-U_{\rm Ga}=-2l_1\lambda-2l_3\lambda^3-\dots,$$

$$\tfrac12(U_{\rm As}+U_{\rm Ga})=l_2\lambda^2+l_4\lambda^4+\dots$$

The second-order response cancels from the difference. Relative to the leading term, the first correction to the difference grows as $\lambda^2$.

These statements can be tested in a one-dimensional model crystal. Free-mass electrons move along $z$ in the host potential $-2V\cos(2\pi z/d)$ with $V=1.8$ eV. The equations are written in finite differences on a grid of six points per plane spacing. This coarse grid is part of the model, and the numbers below belong to it. On a converged grid $\varepsilon$ is about 5 % larger and the full-charge difference about 4 % smaller, while the deviation from the linear formula at full charge stays between 5 and 6 %. One band is filled with four electrons per atom, and the gap is 3.60 eV. Added charges and changes in electron density act through the self-consistent Hartree potential. Exchange, correlation and in-plane band structure are left out, so the model tests the electrostatics and the order counting, not the properties of real Ge.

A calculation in one primitive cell, for a perturbation of very long wavelength and with local fields included, gives $\varepsilon=12.62$. The first-order formula then predicts $8.007/12.62=0.6345$ eV. Separately, the linear response of a 96-plane periodic cell to the half-proton transfer of part (c) gives a step of 0.6344 eV.

Full self-consistent solutions for a 49-plane slab of alternating charges, with half-charged outer planes, give:

| $\lambda$ | difference (eV) | deviation from $\lambda\pi e^2/(a\varepsilon)$ | average (eV) |
|---|---|---|---|
| 0.25 | 0.1580 | −0.37 % | −0.0025 |
| 0.50 | 0.3127 | −1.42 % | −0.0100 |
| 1.00 | 0.5991 | −5.57 % | −0.0415 |

Each doubling of $\lambda$ multiplies the relative deviation by about 3.8 to 3.9, close to the factor 4 expected from a cubic correction. The average also grows by about 4 per doubling, as a second-order quantity should. At full charge the linear formula is about 6 % too large in this model.

## (g) How large is the difference for Ge/GaAs?

*Take the rough electronic constants 16 for Ge and 11 for GaAs. Estimate the lineup difference and its uncertainty.*

**Solution.** The derivation used one reference crystal with one $\varepsilon$, whereas the real junction joins two materials. A simple choice is to average $1/\varepsilon$, as for a dipole layer lying half in each medium:

$$\varepsilon=\frac{2}{1/16+1/11}=13.04,\qquad U_{\rm As}-U_{\rm Ga}=\frac{8.007\ \text{eV}}{13.04}=0.61\ \text{eV},$$

or $0.98\times10^{-19}$ J. Using the constant of Ge alone gives 0.50 eV, and that of GaAs alone 0.73 eV. This spread of about 0.1 eV either way is the largest of the corrections estimated here for a single half-mixed plane.

The strict first-order value, with Ge as the reference, is 0.50 eV. Averaging $1/\varepsilon$ goes beyond first order, because the change of $\varepsilon$ from Ge to GaAs is even in $\lambda$ and so acts as a cubic correction to the difference. In the model this averaging accounts for nearly all of the nonlinearity: the fully charged crystal has $\varepsilon=14.1$, and the mean of $1/\varepsilon$ gives 0.601 eV against the self-consistent 0.599 eV. The model's 6 % reduction should therefore not be applied again to 0.61 eV. Its sign also does not carry over, since $\varepsilon$ rises with $\lambda$ in the model but falls from Ge to GaAs. A rough relative drift of $\varepsilon$, $10^{-4}$ of its value per kelvin, changes it by 18 meV over 300 K. A lattice mismatch of roughly 0.1 % changes it by 0.6 meV. A fair statement of the estimate is 0.6 eV, with an uncertainty of order 0.1 eV.

Atomic relaxation adds nothing at first order. Inversion exchanges the two sublattices of Ge, so their effective charges are equal; the charges must also sum to zero, so each vanishes, and small displacements create no dipole. GaAs does have effective charges. Using its rough static constant, 13, in place of 11 in the average of $1/\varepsilon$ lowers the estimate from 0.61 to 0.56 eV, a change within the stated uncertainty.

## (h) What do composition errors and lateral order do?

*Find the field caused by a 1 % excess of Ga in the mixed plane. Then estimate the lateral potential of a mixed plane in which Ge and Ga form a checkerboard.*

**Solution.** For $x=\tfrac12+\delta$, part (a) gives a bare field of magnitude $4\pi e\sigma\delta$. Here GaAs fills the region of the field, so its rough static constant 13 applies. With $\sigma=6.265\ \text{nm}^{-2}$ and $\delta=0.01$,

$$|eE|=\frac{4\pi(1.440)(6.265)(0.01)}{13}\ \frac{\text{eV}}{\text{nm}}=0.087\ \frac{\text{eV}}{\text{nm}},$$

so the field is 0.87 MV/cm. This assumes no mobile charge and no field in Ge. The field would use up a gap of roughly 1.4 eV in 16 nm, so in a thicker layer free carriers must appear and limit it. They can appear in thinner layers too. With excess Ga the GaAs bands fall away from the junction, and the valence-band edge of Ge lies above that of GaAs, so the GaAs conduction band reaches it before the full gap is used up. A rough bulk breakdown field of 0.4 MV/cm is reached at $\delta=0.005$. The abrupt interface, $\delta=\tfrac12$, would have 44 MV/cm, about a hundred times that breakdown field, so an ideal abrupt junction cannot persist as an extended insulating structure without compensating charge.

For the checkerboard, subtract the mean charge $-\tfrac12$. This leaves $\pm\tfrac12$ on a square lattice of side $a/\sqrt2$. The shortest wavevectors of this pattern are four in number, each of length $G=2\pi/a$. Each has a charge-density amplitude $e\sigma/2=e/a^2$. Solving Laplace's equation on both sides of the plane gives each component a potential $2\pi(e/a^2)e^{-Gz}/G$. Above a site the four add in phase, so the leading bare energy amplitude is

$$4e\,\frac{2\pi e}{a^2}\,\frac{a}{2\pi}\,e^{-2\pi z/a}=\frac{4e^2}{a}\,e^{-2\pi z/a}.$$

At $z=a$ this is 19.04 meV; a direct sum over point charges, smoothly cut off at large distance, gives 19.06 meV. Dividing by 13.04 leaves 1.5 meV, although a macroscopic constant is only a rough guide at so short a wavelength. Even the bare value is below the thermal energy of 26 meV at 300 K. This small value depends on the lateral order. If Ge and Ga occupy the sites independently, the charges $\pm\tfrac12$ also contain long wavelengths, which decay slowly. Adding the squares of the contributions from all sites within a lateral radius $R$ gives a bare root-mean-square energy of about

$$\frac{e^2}{2}\sqrt{\pi\sigma\ln\!\left(1+\frac{R^2}{z^2}\right)}.$$

At $z=a$ and $R=20$ nm this is 8.5 eV. Dividing by 13.5, the mean of the two electronic constants, as for a charge on the boundary between two media, leaves roughly 0.6 eV. Part of this comes from the random net charge within the radius $R$; if that region is held exactly neutral, the bare value is about 5.9 eV and the screened one roughly 0.4 eV. Either value is comparable to the lineup difference itself. In this picture the potential is the same at $+z$ and $-z$, so it moves the band edges of Ge and GaAs together and leaves the step between them unchanged. A fully random mixed plane therefore makes the band edges near the junction vary laterally by several tenths of an eV, unless free carriers screen the variation.

**Relation to real junctions.** The lattice constant and dielectric constants used here are typical of Ge and GaAs, but a single, half-substituted, unrelaxed plane is an idealization. Grown interfaces can intermix over several planes. By part (e), neutral mixing over just two planes can place the first-order lineup anywhere between the two single-plane values, which are about 0.6 eV apart. Mixing over more planes can move it further. For example, planes that are half Ga, half As and half Ga, followed by full As, Ga, … planes, are also neutral, and the same sums give three times the first-order lineup of the single Ga-mixed plane. The calculated difference therefore sets a scale for the effect of interface composition; it is neither an upper limit nor a prediction for a sample whose atomic profile is unknown. Using it as a design rule requires control of that profile, enough lateral order to suppress long-wavelength charge fluctuations, neutrality to well below one percent of a plane if the GaAs layer is to stay free of strong fields, and few enough free carriers that band bending does not hide the step. The remaining digits are in the numerical output.

## Calculated quantities

```
e^2 (Gaussian) = 1.43996 eV nm
lattice constant a = 0.565 nm
plane spacing a/4 = 0.14125 nm
atoms per area in a plane = 6.265 nm^-2
bare lineup, Ga-mixed = -4.0033 eV
bare lineup, As-mixed = 4.0033 eV
bare difference pi e^2/a = 8.0067 eV
MODEL: host Fourier component = 1.80 eV
MODEL: band gap = 3.599 eV
MODEL: eps from Bloch cell = 12.619
MODEL: pi e^2/(a eps) = 0.6345 eV
MODEL: half-proton transfer step = 0.6344 eV
MODEL: charge scale 0.25: difference = 0.15803 eV, average = -0.00248 eV, deviation = -0.37 %
MODEL: charge scale 0.50: difference = 0.31272 eV, average = -0.01002 eV, deviation = -1.42 %
MODEL: charge scale 1.00: difference = 0.59913 eV, average = -0.04149 eV, deviation = -5.57 %
MODEL: order of average lineup = 2.013
rough electronic eps: Ge = 16, GaAs = 11
eps from mean of 1/eps = 13.04
EXAMPLE: lineup difference = 0.614 eV
EXAMPLE: lineup difference = 0.984 e-19 J
difference with eps of Ge = 0.500 eV
difference with eps of GaAs = 0.728 eV
difference with rough static eps of GaAs (13) = 0.616 eV
nonlinear change, model percentage = -34.2 meV
rough lattice mismatch 0.1 %: change = 0.61 meV
eps drift 1e-04 per K (rough) over 300 K: change = 18.4 meV
checkerboard potential at height a, bare sum = 19.057 meV
checkerboard potential, bare formula = 19.038 meV
checkerboard potential / eps = 1.462 meV
abrupt interface: field in GaAs = 43.6 MV/cm
composition error 0.01: field = 0.872 MV/cm
distance to use up rough gap 1.4 eV = 16.1 nm
composition error reaching rough breakdown 0.4 MV/cm = 0.0046
thermal energy at 300 K = 25.85 meV
```
